# Margin comments on the dark line of a chromeless phase edge

## Problem

A chromeless mask has one long straight edge at $x=0$. The glass at $x>0$ retards the light by $\pi+\delta$ relative to the glass at $x<0$, with a phase error $\delta$ = 10°. Both sides transmit fully.

| Quantity | Value |
|---|---|
| wavelength $\lambda$ | 248 nm |
| image-side numerical aperture NA | 0.5 |
| defocus $z$ | 0 and ±300 nm |
| intensity thresholds $T$ | 0.25 and 0.04 |

The illumination is coherent and on axis, the imaging is scalar, and the image lies in air. The mask is treated as thin, and the lens is free of aberrations other than defocus. Lengths are wafer-side lengths. Intensity is measured relative to a large clear area, and the line is the region around the edge where $I<T$.

Find

1. the linewidth of the error-free edge in focus at both thresholds;
2. the change that the phase error makes in focus;
3. the width and centre of the line at $z$ = ±300 nm.

## Solution, comment by comment

### “The edge images as a sine integral”

Start with $\delta=0$. The mask amplitude is $-\mathrm{sgn}(x)$, and

$$\mathrm{sgn}(x)=\frac{2}{\pi}\int_0^\infty\frac{\sin(2\pi f x)}{f}\,df .$$

The lens passes spatial frequencies up to $\mathrm{NA}/\lambda$. Put $f=s\,\mathrm{NA}/\lambda$ and $u=2\pi\,\mathrm{NA}\,x/\lambda$. The integral now ends at $s=1$:

$$\frac{2}{\pi}\int_0^1\frac{\sin(us)}{s}\,ds=\frac{2}{\pi}\,\mathrm{Si}(u),\qquad \mathrm{Si}(u)=\int_0^u\frac{\sin t}{t}\,dt .$$

Hence

$$I=\left[\frac{2}{\pi}\,\mathrm{Si}\!\left(\frac{2\pi\,\mathrm{NA}\,x}{\lambda}\right)\right]^2 .$$

The amplitude is odd in $x$, so $I(0)=0$. One unit of $u$ corresponds to $\lambda/(2\pi\,\mathrm{NA})$ = 78.9 nm on the wafer.

### “The width at threshold follows”

The line ends where $\mathrm{Si}(u)=\pi\sqrt T/2$. For $T$ = 0.25 the root is $u$ = 0.815, and the full width is

$$w=2u\,\frac{\lambda}{2\pi\,\mathrm{NA}} .$$

This is 0.259 $\lambda/\mathrm{NA}$, or 129 nm.

There is one such root on each side. $\mathrm{Si}$ rises up to $u=\pi$, and then oscillates with swings that shrink. Its lowest value beyond $\pi$ is therefore at $u=2\pi$, where the intensity is 0.815, above both thresholds.

### “At low thresholds the width goes as the square root”

For small $u$, $\mathrm{Si}(u)\approx u$. The edge condition becomes $u=\pi\sqrt T/2$, so that

$$w\approx\sqrt T\,\frac{\lambda}{2\,\mathrm{NA}} .$$

At $T$ = 0.04 this gives 49.6 nm, while the root of the full sine integral gives 49.9 nm. The square root appears because the amplitude, not the intensity, crosses zero linearly.

### “A phase error fills in the zero”

Use the time factor $e^{-i\omega t}$, for which a retardation $\pi+\delta$ multiplies the amplitude by $-e^{i\delta}$. Split the mask into its mean and its jump:

$$t(x)=a+b\,\mathrm{sgn}(x),\qquad a=\frac{1-e^{i\delta}}{2},\qquad b=-\frac{1+e^{i\delta}}{2}.$$

Taking out $e^{i\delta/2}$ gives

$$a=-i\,e^{i\delta/2}\sin\frac{\delta}{2},\qquad b=-e^{i\delta/2}\cos\frac{\delta}{2},\qquad \frac{a}{b}=i\tan\frac{\delta}{2}.$$

The mean is thus a quarter cycle out of phase with the jump. In focus the jump images with the real factor $(2/\pi)\,\mathrm{Si}(u)$, so the two parts add as intensities:

$$I=\cos^2\frac{\delta}{2}\left[\frac{2}{\pi}\,\mathrm{Si}(u)\right]^2+\sin^2\frac{\delta}{2}.$$

The intensity at the edge is now $\sin^2(\delta/2)$ = 0.00760. The profile remains symmetric, so the error does not move the line in focus.

The edge condition changes to

$$\frac{2}{\pi}\,\mathrm{Si}(u)=\frac{\sqrt{T-\sin^2(\delta/2)}}{\cos(\delta/2)} .$$

For $T$ = 0.25 it gives $u$ = 0.805 and $w$ = 127 nm. The phase error has narrowed the line by 1.60 nm. At low threshold the same condition gives

$$w\approx\frac{\lambda}{2\,\mathrm{NA}}\,\frac{\sqrt{T-\sin^2(\delta/2)}}{\cos(\delta/2)},$$

which is 44.8 nm at $T$ = 0.04. A threshold below $\sin^2(\delta/2)$ would print no line in focus.

### “Defocus is a quadratic phase”

Let $z$ be positive beyond focus, in the direction in which the light travels. A plane wave of spatial frequency $f$ has the axial wavenumber

$$2\pi\sqrt{\lambda^{-2}-f^2}\approx\frac{2\pi}{\lambda}-\pi\lambda f^2 .$$

Apart from a common phase, defocus therefore multiplies each wave by $e^{-i\phi s^2}$, with

$$\phi=\frac{\pi\,\mathrm{NA}^2z}{\lambda}.$$

Here $\phi$ = 0.950 rad at $z$ = +300 nm. The unexpanded square root would give 1.02 rad at the pupil rim; the solution below keeps the quadratic phase.

The mean $a$ travels at $s=0$ and acquires no defocus phase. The jump acquires one and images as $C-iD$, where

$$C=\frac{2}{\pi}\int_0^1\frac{\sin(us)}{s}\cos(\phi s^2)\,ds,\qquad D=\frac{2}{\pi}\int_0^1\frac{\sin(us)}{s}\sin(\phi s^2)\,ds .$$

With $a/b=i\tan(\delta/2)$, the intensity $|a+b(C-iD)|^2$ becomes

$$I=\cos^2\frac{\delta}{2}\,(C^2+D^2)+\sin^2\frac{\delta}{2}-D\sin\delta .$$

### “Through focus the line moves”

The last term is the interference of mean and jump. It is odd in $u$ and odd in $z$, whereas the other terms are even in both. Two consequences follow:

- At a fixed defocus the profile is lopsided if the interference term is present.
- Reversing $z$ mirrors the profile about $x=0$, which keeps the width and reverses the shift.

With $\delta=0$ the interference term vanishes, and the line stays centred through focus. At $x=0$ both $C$ and $D$ vanish, so the intensity there is $\sin^2(\delta/2)$ at every $z$. It is the minimum that leaves the edge.

### “Near the edge the shift has a closed form”

Define the moments

$$C_n=\int_0^1s^{2n}\cos(\phi s^2)\,ds,\qquad D_n=\int_0^1s^{2n}\sin(\phi s^2)\,ds .$$

To first order in $u$, $C=2C_0u/\pi$ and $D=2D_0u/\pi$. The intensity is then a parabola. Completing the square gives its centre and its minimum:

$$x_0=\frac{\lambda}{4\,\mathrm{NA}}\,\frac{D_0\tan(\delta/2)}{C_0^2+D_0^2},\qquad I_{\min}=\frac{C_0^2}{C_0^2+D_0^2}\,\sin^2\frac{\delta}{2}.$$

The width at threshold $T$ is

$$w=\frac{\lambda}{2\,\mathrm{NA}}\,\frac{\sqrt{T-I_{\min}}}{\cos(\delta/2)\sqrt{C_0^2+D_0^2}} .$$

For $z$ = +300 nm, $C_0$ = 0.913 and $D_0$ = 0.297. The minimum is 0.00687, lower than the in-focus value 0.00760. At $T$ = 0.04 the width is 47.2 nm and the centre lies at +3.49 nm, on the more retarded side.

For small $\phi$, $C_0\to1$ and $D_0\to\phi/3$, so

$$x_0\approx\frac{\pi}{12}\,\mathrm{NA}\,z\tan\frac{\delta}{2}.$$

This estimate gives 3.44 nm. The wavelength has cancelled: to this order the line follows a straight path tilted against the optical axis.

### “At the higher threshold, keep more terms”

Expanding $\sin(us)$ in the integrals gives

$$C\approx\frac{2}{\pi}\left(C_0u-\frac{C_1u^3}{3!}+\frac{C_2u^5}{5!}\right),$$

and the same form for $D$ with $D_n$. The further moments are $C_1$ = 0.272, $C_2$ = 0.152, $D_1$ = 0.175 and $D_2$ = 0.123.

Inserting these series in $I=T$ with $T$ = 0.25 gives the edges nearest $x=0$:

- right edge: $u$ = 0.889, so $x$ = 70.2 nm;
- left edge: $u$ = −0.793, so $x$ = −62.6 nm.

Put back into the unexpanded integrals for $C$ and $D$, these edges return intensities of 0.2500 and 0.2500.

The width is the difference of the two positions, 133 nm, and the centre is their mean, +3.80 nm. With $\delta=0$ and the same defocus the width would be 134 nm and the centre zero. The widening relative to focus thus occurs without a phase error too, but the shift requires one.

## Answer

| Case | $w$ at $T$ = 0.25 (nm) | Centre (nm) | $w$ at $T$ = 0.04 (nm) | Centre (nm) |
|---|---:|---:|---:|---:|
| $\delta=0$, in focus | 129 | 0 | 49.6 | 0 |
| $\delta$ = 10°, in focus | 127 | 0 | 44.8 | 0 |
| $\delta$ = 10°, $z$ = +300 nm | 133 | +3.80 | 47.2 | +3.49 |
| $\delta$ = 10°, $z$ = −300 nm | 133 | −3.80 | 47.2 | −3.49 |

The columns for $T$ = 0.04 use the near-edge formulas. Between the two defocused planes the line centre moves by 7.61 nm at $T$ = 0.25, although the width is the same in both.